# Raman thermometry with photon counts: cube or fourth power of frequency?

**Question**

I measure the temperature of a hot spot in a polycrystalline diamond heat-spreading film on a power device. The laser is at 532 nm, and I compare the areas of the anti-Stokes and Stokes lines of the phonon near 1332 cm⁻¹. My detector counts photons, and I correct the counts for its relative quantum efficiency at the two wavelengths. I then use

$$\frac{I_{aS}}{I_S}=\left(\frac{\nu_L+\nu}{\nu_L-\nu}\right)^4 e^{-hc\nu/kT},$$

because an oscillating dipole radiates as the fourth power of its frequency. A colleague says that the exponent should be 3. The dipole law is surely right, so where would a factor of frequency go? And does it matter at around 500 K?

**Answer**

Your colleague is right for your data. The fourth power belongs to radiated energy per second, whereas you have photons per second. At 500 K the wrong exponent lowers your reading by about 18 K.

**From the dipole to the photon rate**

Let the laser field be $E_0\cos\omega_Lt$, and let the vibration $q=q_0\cos\Omega t$ change the polarizability as $\alpha=\alpha_0+\alpha'q$. The induced dipole $\alpha E_0\cos\omega_Lt$ contains

$$\alpha'q_0E_0\cos\Omega t\cos\omega_Lt=\tfrac12\alpha'q_0E_0\left[\cos(\omega_L+\Omega)t+\cos(\omega_L-\Omega)t\right].$$

The two sidebands are the anti-Stokes and Stokes lines. I take $\alpha'$ to be the same for both, which is a good approximation when the photon energies are far below the electronic resonances; this assumption is examined below.

A dipole of amplitude $p$ and frequency $\omega$ has, far away, the magnetic field $B=\mu_0\ddot p\sin\theta/(4\pi rc)$ and the electric field $E=cB$. The energy flux is

$$S=\frac{EB}{\mu_0}=\frac{\mu_0\ddot p^{\,2}\sin^2\theta}{16\pi^2r^2c}.$$

Integrating over a sphere uses $\int\sin^2\theta\,d\Omega_{\rm sphere}=8\pi/3$, and the time average of $\ddot p^{\,2}$ is $\omega^4p^2/2$. With $\mu_0=1/(\varepsilon_0c^2)$,

$$P=\frac{\mu_0}{6\pi c}\,\frac{\omega^4p^2}{2}=\frac{\omega^4p^2}{12\pi\varepsilon_0c^3}.$$

Each photon carries $\hbar\omega$, so the photon rate is

$$\Gamma=\frac{P}{\hbar\omega}=\frac{\omega^3p^2}{12\pi\varepsilon_0\hbar c^3}.$$

That is where the factor of frequency goes: an anti-Stokes photon carries more energy than a Stokes photon, but each registers as one count.

Quantum theory gives the cube directly. In a box of volume $V$, the squared field matrix element for emitting one photon is $\hbar\omega/(2\varepsilon_0V)$. The number of modes per unit frequency, with two polarizations, is

$$2\,\frac{V}{(2\pi)^3}\,4\pi k^2\frac{dk}{d\omega}=\frac{V\omega^2}{\pi^2c^3}.$$

The part of the dipole oscillation that emits has amplitude $p/2$, and the squared projection of the polarization on the dipole averages to $1/3$. The golden rule then gives

$$\Gamma=\frac{2\pi}{\hbar^2}\,\frac{p^2}{4}\,\frac{\hbar\omega}{2\varepsilon_0V}\,\frac{V\omega^2}{3\pi^2c^3}=\frac{\omega^3p^2}{12\pi\varepsilon_0\hbar c^3}.$$

Two powers of frequency come from the mode density and one from the squared field per photon.

**The phonon factor**

For a harmonic mode, the squared displacement matrix element is proportional to $v$ for the step $v\to v-1$ (anti-Stokes) and to $v+1$ for $v\to v+1$ (Stokes). These replace the classical $q_0^2$. In thermal equilibrium their averages are $n$ and $n+1$, where $n=1/(e^x-1)$, $x=E/kT$ and $E=hc\nu$. Since $n+1=e^x/(e^x-1)$,

$$\frac{n}{n+1}=e^{-x}.$$

The laser intensity is common to both lines and cancels. With $a=(\nu_L+\nu)/(\nu_L-\nu)$, the area ratios are

$$R_N=a^3e^{-E/kT}\ \text{(photons)},\qquad R_P=a^4e^{-E/kT}\ \text{(energy)}.$$

The exponent therefore follows your calibration. Dividing counts by the efficiency of the whole detection chain (detector, grating, filters and lenses) and summing them over each line gives photon numbers, hence the cube. The area must be this sum. On a grating spectrometer that is linear in wavelength, a pixel spans $\nu_s^2\,\Delta\lambda$ in wavenumber, where $\nu_s$ is the absolute wavenumber of the scattered light. Integrating counts per pixel (or power per nanometre) over the Raman-shift axis therefore adds a factor $a^2$ and raises the exponent by 2; if ignored, this reads 40 K too high in the example below. If the spectrum has instead been calibrated to spectral power, each count has been weighted by its photon energy, and the fourth power is correct. Raw counts still contain the efficiency ratio, so in general they follow neither formula.

**The temperature error**

Let the data have true exponent $m$, and let the analysis assume $m'$. The same measured ratio is read in two ways:

$$\ln R=m\ln a-\frac{E}{kT}=m'\ln a-\frac{E}{kT'}.$$

Solving for $E/kT'$ and multiplying by $k/E$ gives

$$\frac1{T'}=\frac1T+\frac{m'-m}{T^*},\qquad T^*=\frac{E}{k\ln a}.$$

For your case, $m=3$ and $m'=4$, so $T'=TT^*/(T+T^*)$ and

$$T'-T=-\frac{T^2}{T+T^*}.$$

To see what sets $T^*$, put $u=\nu/\nu_L=E/E_L$, where $E_L$ is the laser photon energy. Then

$$\ln a=\ln(1+u)-\ln(1-u)=2\left(u+\frac{u^3}{3}+\dots\right).$$

For $u\ll1$ this gives $T^*\approx E/(2ku)=E_L/(2k)$, and if also $T\ll T^*$,

$$T'-T\approx-\frac{2kT^2}{E_L}.$$

The phonon energy has dropped out at leading order. A softer phonon makes $a$ closer to 1, which reduces the error in $\ln R$, but it also makes $\ln R$ less sensitive to temperature in the same proportion.

**Your film at 500 K**

The laser wavenumber is 18797 cm⁻¹, so

$$a=\frac{18797+1332}{18797-1332}=1.1525,\qquad \ln a=0.1420.$$

The phonon energy is 0.1652 eV, giving $x=3.833$ and $e^{-x}=0.02165$. The photon ratio is

$$R_N=1.531\times0.02165=0.0331.$$

With $T^*=13500$ K, the fourth power returns

$$T'=\frac{500\times13500}{500+13500}=482.1\ \text{K},$$

an error of −17.9 K relative to the true 500 K. The leading-order formula gives −18.5 K.

With the laser and phonon unchanged, the error is −6.5 K at 300 K and −98 K at 1200 K. At 500 K with the same laser, a phonon at 300 cm⁻¹ gives −17.8 K, almost the same as yours. Changing the laser to 785 nm, with your phonon at 500 K, gives −26.0 K, because $E_L$ is smaller.

Other mismatches follow from the same formula. Using the cube on power-calibrated data ($m'-m=-1$) gives +19.2 K. Leaving out the prefactor for photon counts ($m'-m=-3$) gives +62.5 K.

Is this visible above counting noise? Differentiating $\ln R=m\ln a-E/kT$ gives

$$\delta T=\frac{kT^2}{E}\,\delta\ln R=\frac{T}{x}\,\delta\ln R,$$

or 1.3 K for each 1% error in the ratio. This also applies to errors in relative efficiency or background subtraction. For Poisson counts, the variance of $\ln N$ is about $1/N$ when $N$ is large. With 100000 Stokes and 3314 anti-Stokes counts,

$$\delta T=\frac{500}{3.833}\sqrt{\frac1{3314}+\frac1{100000}}=2.3\ \text{K}.$$

The exponent error is nearly eight times this, and longer counting does not reduce it.

**Does the cube make the thermometer accurate?**

Not by itself, because $\alpha'$ is not quite equal for the two lines. A simple model is an electron on a spring modulated by the phonon:

$$\ddot y+\omega_0^2(1+\epsilon\cos\Omega t)y=F\cos\omega_Lt.$$

At zeroth order in $\epsilon$, $y_0=F\cos\omega_Lt/(\omega_0^2-\omega_L^2)$. At first order, the term $-\epsilon\omega_0^2\cos\Omega t\,y_0$ drives both sidebands equally, and the response at sideband frequency $\omega_s$ is proportional to $1/(\omega_0^2-\omega_s^2)$. The intensity ratio therefore gains a factor whose logarithm is

$$d=2\ln\frac{E_0^2-E_S^2}{E_0^2-E_{aS}^2},$$

where $E_0=\hbar\omega_0$, and $E_S$ and $E_{aS}$ are the scattered photon energies. This is positive below resonance and grows without limit as $E_{aS}$ approaches $E_0$, where damping must be included and the simple thermometer formula fails.

For diamond I tried two rough oscillator energies. With 7 eV, $d=0.071$ and the cube reads 9.4 K too high; with 11.7 eV, $d=0.023$ and it reads 3.1 K too high. These are model estimates, not bounds, and they depend on the form of the model as well as on $E_0$. For a two-level system whose gap is modulated, each sideband amplitude carries an extra factor $E_0^2+E_LE_s$, with $E_s$ the scattered photon energy, and the same two energies give 13.3 K and 4.5 K.

The refractive index also differs between the lines: about 2.414 at the Stokes and 2.425 at the anti-Stokes wavelength in a rough one-oscillator model (a two-term Sellmeier fit gives 2.420 and 2.433, which changes the shift below to −1.0 K). Emission inside the film scales as $n$, the collected internal solid angle roughly as $1/n^2$, and the surface transmission is $4n/(n+1)^2$. Together these shift the reading by −0.9 K for a numerical aperture of 0.5, ignoring the angular pattern of the emission and any reflection from beneath the film.

With the 7 eV dispersion and the index effect together, the cube reads 8.5 K high and the fourth power 10.0 K low. Slightly stronger dispersion (an oscillator below about 6.75 eV in the spring model) would make the wrong exponent look better. Agreement with a thermocouple therefore cannot settle the exponent, even at several temperatures, because a constant dispersion factor can imitate a change in the prefactor. The counting argument does settle it.

**Calibration and the real film**

The practical cure is a reference measurement at a known temperature $T_0$ with the same optics and on the same spot of the sample. If $R=Ce^{-E/kT}$ with $C$ independent of temperature, dividing by the reference ratio $R_0$ removes $C$:

$$\frac1T=\frac1{T_0}-\frac{k}{E}\ln\frac{R}{R_0}.$$

The frequency prefactor, detector efficiency and dispersion then cancel together, whichever exponent you prefer. What remains is the noise of the two measurements, any error in background subtraction or in $T_0$, and any change of $C$ or $E$ with temperature. A small error in $T_0$ is multiplied by about $(T/T_0)^2$, which is 2.8 for a 300 K reference and a 500 K hot spot. The reference also needs longer counting: at 300 K the photon ratio is only about 0.0026, or some 260 anti-Stokes counts for 100000 Stokes counts. If the phonon softens by 2 cm⁻¹ between a 300 K reference and the 500 K hot spot, and you ignore it, the reading is 0.7 K too high.

For scale, 500 K is on the hot side for a power device, and the diamond parameters here are rough; absorption and thermal conductivity vary strongly with film quality. For a 10 µm film with absorption no greater than 10 cm⁻¹ at either line, unequal absorption on a straight path out changes the reading by at most 1.3 K; this bound grows with absorption times thickness, and defective polycrystalline films can absorb far more. If 1% of a 10 mW beam is absorbed at the surface of thick diamond with conductivity 800 W/(m K), in a Gaussian spot of 1 µm radius (measured to 1/e² of the peak intensity), the peak heating is about 0.05 K. This counts only the light absorbed in the diamond. If the transmitted beam, some 8 mW, is absorbed in silicon or metal beneath the film, the rise is a few kelvin at the interface and under 1 K averaged through the depth, and a resistive interface would add to that. This is a true temperature rise, read correctly by the thermometer, but it is caused by the laser and not by the device. Within the diamond itself, and at this low absorption, electronic dispersion is the largest neglected effect, at roughly 3 to 13 K for the models tried. The layer beneath the film can matter more, because it reflects the two lines unequally and adds interference. With rough optical constants the shift is negligible on index-matched GaN, a few kelvin of either sign on silicon, and some 30 to 50 K too low over gold, which reflects the Stokes line much better than the anti-Stokes line. This is why the reference must be taken on the same spot.

## Computed values

```
exponent of photon rate from mode sum: 2.995
exponent of radiated power from dipole field: 4.000
laser wavelength: 532 nm
laser wavenumber: 18797.0 1/cm
laser photon energy: 2.3305 eV
phonon wavenumber: 1332 1/cm
phonon energy: 0.16515 eV
Stokes wavelength: 572.6 nm
anti-Stokes wavelength: 496.8 nm
true temperature: 500 K
E/kT: 3.8329
exp(-E/kT): 0.02165
frequency ratio a: 1.15253
ln a: 0.14196
a cubed: 1.5309
a to the fourth: 1.7645
photon-count ratio: 0.03314
power ratio: 0.03820
Tstar: 13500 K
E_L/(2k): 13522 K
counts read with fourth power: 482.14 K
error, fourth power on counts: -17.86 K
leading-order error -2kT^2/E_L: -18.49 K
error, cube on power data: +19.23 K
error, no prefactor on counts: +62.50 K
error, fourth power on counts, at 300 K: -6.52 K
error, fourth power on counts, at 800 K: -44.76 K
error, fourth power on counts, at 1200 K: -97.96 K
same error at 500 K, phonon 300 1/cm: -17.83 K
same error at 500 K, phonon 520 1/cm: -17.83 K
same error at 500 K, 1332 1/cm, laser 785 nm: -25.96 K
shift per 1 % error in ratio: 1.30 K
Stokes counts: 100000
mean anti-Stokes counts: 3314
counting noise, formula: 2.30 K
counting noise, simulated: 2.31 K
modulated-spring log ratio, simulated: 0.0700
modulated-spring log ratio, formula: 0.0700
dispersion, 7.0 eV oscillator: ln 0.0707, +9.40 K
dispersion, 11.7 eV oscillator: ln 0.0234, +3.07 K
index at Stokes, anti-Stokes: 2.4136, 2.4253
index and collection (NA 0.5): ln -0.0070, -0.91 K
cube, with 7.0 eV dispersion and index: +8.46 K
fourth power, same data: -10.00 K
film: absorption 10 1/cm, thickness 10 um
escape absorption, upper bound: 1.31 K
laser 10 mW, spot radius 1 um, conductivity 800 W/(m K)
laser heating, all absorbed at surface: 0.050 K
calibrated at 300 K, no softening: 499.98 K
shift from ignored 2 1/cm softening: +0.67 K
```
